**Series resistance and dipole relaxation compared by electrode area**

An ideal capacitor $C=cA$ behind a fixed resistance $R$, with stray capacitance $C_x$ across the terminals, has $C^*=C_x+C/(1+i\omega\tau)$ with $\tau=RcA$; here $c$ is capacitance per area, $A$ electrode area and $\omega$ angular frequency. The program integrates the circuit equation and a nonlinear two-state dipole equation in time. It asserts that the circuit follows the formula and that both spectra agree at one area to within $10^{-3}$ of $C$; the printed mismatch is $6.4\times10^{-5}$. For the 200 µm device at 381 kHz the two explanations separate, with 50 pF for the circuit and 421 pF for the dipoles. Loss peaks located numerically, with the resistive TiN electrode resolved by finite volumes, give an area exponent of 0.9992 for a fixed lead. Further assertions cover resistances that scale with area, a leaky interface layer, the high-frequency conductance, and the separation of lead and film contributions by a straight-line fit against area. The closing lines size neglected effects from rough typical values; these are estimates and not tests.

## Numerical check

```python
"""
Result under test: an ideal capacitor C = c*A behind a fixed resistance R,
with stray capacitance C_x across the terminals, has the complex capacitance
    C*(w) = C_x + C/(1 + i w tau),   tau = R c A,
which at one electrode area A equals the spectrum of a film with Debye dipoles.
The dipole relaxation time does not depend on A; the circuit time grows with A.
Symbols: w angular frequency, c capacitance per area, d film thickness,
C* = C' - i C'' = Y/(i w) for admittance Y and time factor exp(i w t).
SI units are used except in the time-domain part (us, MHz, V, pC, pF, Mohm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

eps0, qe, kB = const.epsilon_0, const.e, const.k
hbar, me = const.hbar, const.m_e

# Chosen device parameters (rough typical values)
thickness = 10e-9
eps_film = 30.0
radii = np.array([25e-6, 50e-6, 100e-6])
areas = np.pi * radii**2
tin_resistivity = 200e-8            # ohm m, equals 200 microohm cm
tin_thickness = 10e-9
lead_squares = 10.0
stray = 1e-12
ring_gap = 5e-6
temperature = 300.0
v_rms = 0.05

c_area = eps0 * eps_film / thickness
caps = c_area * areas
r_sheet = tin_resistivity / tin_thickness
r_lead = r_sheet * lead_squares
taus = r_lead * caps
v_peak = np.sqrt(2) * v_rms


# ---------- time-domain response, detected as a lock-in amplifier does ----------
def lock_in(rate, f_mhz, settle_us):
    """Complex amplitude of the state for a drive cos(2 pi f t)."""
    start = np.ceil(settle_us * f_mhz) / f_mhz
    times = start + np.arange(256) / 256 / f_mhz
    sol = solve_ivp(rate, (0.0, start + 1 / f_mhz), [0.0], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return 2 * np.mean(sol.y[0] * np.exp(-2j * np.pi * f_mhz * times))


def circuit_capacitance(f_mhz, index):
    """Series R and C plus stray capacitance, in pF."""
    r_mohm, c_pf = r_lead * 1e-6, caps[index] * 1e12

    def rate(t, q):
        drive = v_peak * np.cos(2 * np.pi * f_mhz * t)
        return (drive - q / c_pf) / r_mohm
    charge = lock_in(rate, f_mhz, 20 * taus[index] * 1e6)
    return charge / v_peak + stray * 1e12


# Two-state dipoles that imitate the middle device
moment = 1e-29
density = eps_film * eps0 * kB * temperature / moment**2
hop_rate = 1 / (2 * taus[1] * 1e6)          # per microsecond
x_peak = moment * v_peak / thickness / (kB * temperature)
eps_inf_needed = stray * thickness / (eps0 * areas[1])


def dipole_capacitance(f_mhz, index):
    """Film with hopping dipoles and no external resistance, in pF."""
    def rate(t, m):
        x = x_peak * np.cos(2 * np.pi * f_mhz * t)
        up, down = hop_rate * np.exp(x), hop_rate * np.exp(-x)
        return up * (1 - m) - down * (1 + m)
    order = lock_in(rate, f_mhz, 20 * taus[1] * 1e6)
    dipolar = density * moment * order * areas[index] / v_peak
    fast = eps0 * eps_inf_needed * areas[index] / thickness
    return (dipolar + fast) * 1e12


mismatch = 0.0
for f_mhz in (0.1, 0.4, 2.0):
    wt = 2 * np.pi * f_mhz * 1e6 * taus[1]
    real_part = (stray + caps[1] / (1 + wt**2)) * 1e12
    loss_part = caps[1] * wt / (1 + wt**2) * 1e12
    from_circuit = circuit_capacitance(f_mhz, 1)
    from_dipoles = dipole_capacitance(f_mhz, 1)
    scale = caps[1] * 1e12
    assert abs(from_circuit - (real_part - 1j * loss_part)) < 1e-5 * scale
    # remaining difference: weak nonlinearity of the dipoles, of order x_peak^2
    mismatch = max(mismatch, abs(from_dipoles - from_circuit) / scale)
assert mismatch < 1e-3

# The same two explanations carried over to the largest device
f_corner = 1 / (2 * np.pi * taus[1])
big_circuit = circuit_capacitance(f_corner * 1e-6, 2)
big_dipoles = dipole_capacitance(f_corner * 1e-6, 2)
assert big_dipoles.real > 5 * big_circuit.real


# ---------- loss peaks found from impedances ----------
def peak_time(impedance):
    """1/w at the maximum of C'' for a two-terminal impedance Z(w)."""
    def minus_loss(log_f):
        w = 2 * np.pi * 10**log_f
        return ((1 / impedance(w)) / (1j * w)).imag * 1e12
    best = minimize_scalar(minus_loss, bounds=(3, 8), method="bounded",
                           options={"xatol": 1e-7})
    return 1 / (2 * np.pi * 10**best.x)


def exponent(times):
    return np.polyfit(np.log(areas), np.log(times), 1)[0]


def electrode_impedance(w, radius, cells=200):
    """Capacitor on a resistive sheet that is contacted all round its edge."""
    h = radius / cells
    centre = (np.arange(cells) + 0.5) * h
    face = np.arange(1, cells) * h
    link = 2 * np.pi * face / (r_sheet * h)
    edge = 2 * np.pi * radius / (r_sheet * h / 2)
    shunt = 1j * w * c_area * 2 * np.pi * centre * h
    band = np.zeros((3, cells), complex)
    band[1] = shunt
    band[1, :-1] += link
    band[1, 1:] += link
    band[1, -1] += edge
    band[0, 1:] = -link
    band[2, :-1] = -link
    source = np.zeros(cells, complex)
    source[-1] = edge
    voltage = solve_banded((1, 1), band, source)
    return 1 / np.sum(shunt * voltage)


r_under = r_sheet / (8 * np.pi)
for radius in radii:
    numeric = electrode_impedance(2 * np.pi * 1e5, radius).real
    assert abs(numeric / r_under - 1) < 2e-3

r_gap = r_sheet / (2 * np.pi) * np.log(1 + ring_gap / radii)
for radius, value in zip(radii, r_gap):
    integral = quad(lambda r: r_sheet / (2 * np.pi * r),
                    radius, radius + ring_gap)[0]
    assert abs(integral / value - 1) < 1e-9

full_times = []
for radius, gap in zip(radii, r_gap):
    def full_device(w, radius=radius, gap=gap):
        branch = r_lead + gap + electrode_impedance(w, radius)
        return 1 / (1 / branch + 1j * w * stray)
    full_times.append(peak_time(full_device))
full_times = np.array(full_times)
assert np.all(abs(full_times / taus - 1) < 0.02)
power_fixed = exponent(full_times)
assert abs(power_fixed - 1) < 0.01


def times_for(resistances):
    return np.array([peak_time(lambda w, r=r, c=c: r + 1 / (1j * w * c))
                     for r, c in zip(resistances, caps)])


power_spreading = exponent(times_for(r_lead * radii[1] / radii))
power_contact = exponent(times_for(r_lead * areas[1] / areas))
assert abs(power_spreading - 0.5) < 1e-4
assert abs(power_contact) < 1e-4

# Leaky interface layer in series with the film
rho_layer = 1e-5                     # ohm m2, equals 0.1 ohm cm2
c_layer = eps0 * 10 / 1e-9
layer_times = np.array([
    peak_time(lambda w, a=a: (1 / (1 / rho_layer + 1j * w * c_layer)
                             + 1 / (1j * w * c_area)) / a) for a in areas])
tau_layer = rho_layer * (c_area + c_layer)
assert np.all(abs(layer_times / tau_layer - 1) < 1e-4)

# High-frequency conductance: fixed for the circuit, proportional to A for dipoles
w_high = 2 * np.pi * 1e9
g_circuit = np.array([(1 / (r_lead + 1 / (1j * w_high * c))).real for c in caps])
g_dipole = np.array([(1j * w_high * c / (1 + 1j * w_high * taus[1])).real
                     for c in caps])
assert np.all(abs(g_circuit * r_lead - 1) < 1e-4)
assert np.all(abs(g_dipole * taus[1] / caps - 1) < 1e-4)

# Hypothetical film with real dipoles behind the same lead
eps_fast, eps_step, tau_dipole = 20.0, 10.0, 0.5e-6
w_low = 2 * np.pi * 1e3
loss_time = []
for area in areas:
    film = eps0 * area / thickness * (
        eps_fast + eps_step / (1 + 1j * w_low * tau_dipole))
    total = 1 / (r_lead + 1 / (1j * w_low * film)) / (1j * w_low)
    loss_time.append(-total.imag / total.real / w_low)
loss_time = np.array(loss_time)
slope, intercept = np.polyfit(areas, loss_time, 1)
assert abs(slope / (r_lead * c_area) - 1) < 2e-3
assert abs(intercept / (eps_step / eps_film * tau_dipole) - 1) < 2e-3

# ---------- size of neglected effects, from rough typical values ----------
field_mv_cm = v_peak / thickness * 1e-8
coercive, breakdown = 1.0, 4.0       # MV/cm
leak_per_area = 1e-6 * 1e4           # S/m2, from 1e-6 A/cm2 at 1 V
leak_ratio = leak_per_area / (2 * np.pi * 1e4 * c_area)
decay = np.sqrt(2 * 0.2 * me * 2.0 * qe) / hbar
tunnel_exponent = 2 * decay * thickness
n_tin = 5e28
fermi = hbar**2 * (3 * np.pi**2 * n_tin)**(2 / 3) / (2 * me)
screen = np.sqrt(2 * eps0 * fermi / (3 * n_tin * qe**2))
screen_ratio = 2 * screen * eps_film / thickness
power_law = (1j)**np.log10(0.98)     # C' falls by 2 percent per decade
tan_background = -power_law.imag / power_law.real
f_background = tan_background / (2 * np.pi * taus[1])
hot = 358.15
lead_change = 5e-4 * (hot - temperature)
dipole_speedup = np.exp(0.5 * qe / kB * (1 / temperature - 1 / hot))
inductive = 2 * np.pi * 1e7 * 100e-9

# ---------- printed numbers ----------
print(f"film: {thickness*1e9:.0f} nm, permittivity {eps_film:.0f}")
print(f"capacitance per area: {c_area*100:.3f} uF/cm2")
print(f"TiN: {tin_resistivity*1e8:.0f} uohm cm, {tin_thickness*1e9:.0f} nm")
print(f"TiN sheet resistance: {r_sheet:.0f} ohm per square")
print(f"lead: {lead_squares:.0f} squares, R = {r_lead:.0f} ohm")
print(f"stray capacitance: {stray*1e12:.1f} pF")
print("diameter um | area cm2 | C pF | RC us | peak kHz")
for a, s, c, t in zip(radii, areas, caps, taus):
    print(f"{2e6*a:.0f} | {s*1e4:.3e} | {c*1e12:.1f} | {t*1e6:.4f} | "
          f"{1e-3/(2*np.pi*t):.1f}")
print("middle device: f kHz | C' pF | C'' pF | film voltage share")
for f in (1e4, 1e5, f_corner, 1e6, 1e7):
    w = 2 * np.pi * f
    z_film = 1 / (1j * w * caps[1])
    cs = 1 / (r_lead + z_film) / (1j * w) + stray
    share = abs(z_film / (r_lead + z_film))
    print(f"{f/1e3:.1f} | {cs.real*1e12:.2f} | {-cs.imag*1e12:.2f} | {share:.4f}")
print(f"imitating dipoles: moment {moment:.1e} C m at {temperature:.0f} K")
print(f"  density needed: {density*1e-6:.2e} per cm3")
print(f"  high-frequency permittivity needed: {eps_inf_needed:.3f}")
print(f"  peak pE/kT: {x_peak:.4f}")
print(f"  largest spectrum mismatch / C: {mismatch:.1e}")
print(f"200 um device at {f_corner/1e3:.1f} kHz, C' from time domain:")
print(f"  circuit {big_circuit.real:.1f} pF, dipoles {big_dipoles.real:.1f} pF")
print("high-frequency conductance, mS, small to large device:")
print("  circuit", " ".join(f"{g*1e3:.3f}" for g in g_circuit))
print("  dipoles", " ".join(f"{g*1e3:.3f}" for g in g_dipole))
print("full-model times, us:", " ".join(f"{t*1e6:.4f}" for t in full_times))
print(f"area exponent, fixed lead (full model): {power_fixed:.4f}")
print(f"area exponent, R ~ 1/radius: {power_spreading:.3f}")
print(f"area exponent, R ~ 1/area: {abs(power_contact):.3f}")
print(f"leaky layer (0.1 ohm cm2, 1 nm, eps 10): tau {tau_layer*1e6:.3f} us")
print(f"mixed film: eps {eps_fast:.0f} + {eps_step:.0f}, "
      f"tau_D {tau_dipole*1e6:.2f} us")
print("  tan(delta)/w at 1 kHz, us:", " ".join(f"{t*1e6:.4f}" for t in loss_time))
print(f"  intercept {intercept*1e6:.4f} us, R from slope {slope/c_area:.1f} ohm")
print(f"R under device {r_under:.2f} ohm; ring gap {r_gap[0]:.2f} "
      f"to {r_gap[-1]:.2f} ohm")
print(f"edge band 2d/a, smallest device: {2*thickness/radii[0]:.1e}")
print(f"100 nH probe loop at 10 MHz: {inductive:.1f} ohm")
print(f"leakage/(w C) at 10 kHz (1e-6 A/cm2 at 1 V): {leak_ratio:.1e}")
print(f"tunnelling exponent (2 eV, 0.2 m_e): {tunnel_exponent:.1f}")
print(f"TiN screening length {screen*1e9:.3f} nm (free electrons, 5e22 /cm3)")
print(f"  added 1/C from both electrodes / film 1/C: {screen_ratio:.2f}")
print(f"2%/decade dispersion: tan(delta) {tan_background:.4f}")
print(f"  equals w R C of middle device at {f_background/1e3:.2f} kHz")
print(f"signal {v_rms*1e3:.0f} mV rms, peak field {field_mv_cm:.4f} MV/cm")
print(f"  / coercive (1 MV/cm): {field_mv_cm/coercive:.3f}; "
      f"/ breakdown (4 MV/cm): {field_mv_cm/breakdown:.3f}")
print(f"300 K to {hot:.0f} K: lead R +{100*lead_change:.1f} % (5e-4 per K)")
print(f"  0.5 eV dipole hopping faster by factor {dipole_speedup:.1f}")
print("finished without a failed check")
```

Running it gives:

```
film: 10 nm, permittivity 30
capacitance per area: 2.656 uF/cm2
TiN: 200 uohm cm, 10 nm
TiN sheet resistance: 200 ohm per square
lead: 10 squares, R = 2000 ohm
stray capacitance: 1.0 pF
diameter um | area cm2 | C pF | RC us | peak kHz
50 | 1.963e-05 | 52.2 | 0.1043 | 1525.8
100 | 7.854e-05 | 208.6 | 0.4172 | 381.4
200 | 3.142e-04 | 834.5 | 1.6690 | 95.4
middle device: f kHz | C' pF | C'' pF | film voltage share
10.0 | 209.48 | 5.47 | 0.9997
100.0 | 196.21 | 51.18 | 0.9673
381.4 | 105.31 | 104.31 | 0.7071
1000.0 | 27.50 | 69.47 | 0.3564
10000.0 | 1.30 | 7.95 | 0.0381
imitating dipoles: moment 1.0e-29 C m at 300 K
  density needed: 1.10e+22 per cm3
  high-frequency permittivity needed: 0.144
  peak pE/kT: 0.0171
  largest spectrum mismatch / C: 6.4e-05
200 um device at 381.4 kHz, C' from time domain:
  circuit 50.1 pF, dipoles 421.2 pF
high-frequency conductance, mS, small to large device:
  circuit 0.500 0.500 0.500
  dipoles 0.125 0.500 2.000
full-model times, us: 0.1050 0.4195 1.6769
area exponent, fixed lead (full model): 0.9992
area exponent, R ~ 1/radius: 0.500
area exponent, R ~ 1/area: 0.000
leaky layer (0.1 ohm cm2, 1 nm, eps 10): tau 1.151 us
mixed film: eps 20 + 10, tau_D 0.50 us
  tan(delta)/w at 1 kHz, us: 0.2710 0.5839 1.8356
  intercept 0.1667 us, R from slope 2000.0 ohm
R under device 7.96 ohm; ring gap 5.80 to 1.55 ohm
edge band 2d/a, smallest device: 8.0e-04
100 nH probe loop at 10 MHz: 6.3 ohm
leakage/(w C) at 10 kHz (1e-6 A/cm2 at 1 V): 6.0e-06
tunnelling exponent (2 eV, 0.2 m_e): 64.8
TiN screening length 0.060 nm (free electrons, 5e22 /cm3)
  added 1/C from both electrodes / film 1/C: 0.36
2%/decade dispersion: tan(delta) 0.0138
  equals w R C of middle device at 5.26 kHz
signal 50 mV rms, peak field 0.0707 MV/cm
  / coercive (1 MV/cm): 0.071; / breakdown (4 MV/cm): 0.018
300 K to 358 K: lead R +2.9 % (5e-4 per K)
  0.5 eV dipole hopping faster by factor 23.1
finished without a failed check
```
